# Vertical composition period from two alloy sources above a rotating wafer

**Question**

I am stuck on an exercise about molecular-beam epitaxy of AlGaAs. The aluminium and gallium sources sit at different azimuths around the chamber, and the wafer rotates about its normal. The film grows at 1 µm per hour and the wafer makes 10 revolutions per minute. I have to show that the composition varies with height in the film with a period of 1.67 nm.

Dividing the growth rate by the rotation frequency does give that number, but I don't trust the division, for two reasons. A point near the wafer edge comes close to a source twice per turn, once for each source, so why isn't the period half as long? And the growth rate at that point must itself rise and fall during a turn, so how can I divide by a constant frequency as though growth were steady? I would also like to know how strong the modulation is and whether it would survive in a real film.

**Answer**

The division is right, provided that the rate is the local growth rate averaged over one turn. Both objections can be settled with a simple model of the fluxes, which also gives the strength of the modulation.

**Setting up the fluxes**

Let both sources be small, at the same distance $D$ from the wafer centre, and tilted by the same angle $\theta$ from the wafer normal, with $0<\theta<90^\circ$. Both are aimed at the wafer centre and emit with a cosine distribution. Their azimuths differ by $\Delta$, with $0<\Delta<360^\circ$. I measure azimuth from the bisector, so aluminium is at $+\Delta/2$ and gallium at $-\Delta/2$.

Follow one point of the wafer at radius $r<D$, and write $\rho=r/D$. Seen from the chamber, its azimuth $\phi$ increases by $2\pi$ in each turn. I assume steady sources, steady rotation, excess arsenic, full incorporation of the arriving metal atoms, and the same added thickness per aluminium or gallium atom. For now the film is a continuum in which atoms stay where they land.

For a source at azimuth $\alpha$, the source and wafer point have position vectors

$$
\mathbf S=D(\sin\theta\cos\alpha,\ \sin\theta\sin\alpha,\ \cos\theta),\qquad
\mathbf P=r(\cos\phi,\ \sin\phi,\ 0).
$$

Their scalar product is $\mathbf P\cdot\mathbf S=rD\sin\theta\cos(\phi-\alpha)=D^2u$, where

$$
u=\rho\sin\theta\cos(\phi-\alpha).
$$

The squared distance from source to point is therefore

$$
d^2=D^2+r^2-2\,\mathbf P\cdot\mathbf S=D^2(1+\rho^2-2u).
$$

The source points along $-\mathbf S/D$, so the cosine of the emission angle is

$$
\frac{(\mathbf P-\mathbf S)\cdot(-\mathbf S/D)}{d}
=\frac{D^2-D^2u}{Dd}=\frac{D(1-u)}{d}.
$$

The cosine of the angle of incidence on the wafer is $D\cos\theta/d$. The flux is proportional to the product of these cosines divided by $d^2$, that is, to $D^2\cos\theta\,(1-u)/d^4$. At the centre, $u=0$ and $d=D$, which gives $\cos\theta/D^2$. The flux relative to its centre value is the ratio of the two:

$$
g(u)=\frac{D^4(1-u)}{d^4}=\frac{1-u}{(1+\rho^2-2u)^2}.
$$

From here on, $u$ belongs to aluminium and $v$ to gallium:

$$
u=\rho\sin\theta\cos(\phi-\Delta/2),\qquad
v=\rho\sin\theta\cos(\phi+\Delta/2).
$$

Let $x_0$ be the aluminium fraction at the wafer centre and $R_c$ the growth rate there. At our point the instantaneous rate $G$ and composition $x$ are

$$
G=R_c\,[x_0g(u)+(1-x_0)g(v)],\qquad
x=\frac{x_0g(u)}{x_0g(u)+(1-x_0)g(v)}.
$$

**Why an uneven growth rate does no harm**

Let $f$ be the number of turns per unit time, so one turn lasts $T=1/f$. Both $G$ and $x$ return to their old values after a time $T$. The height grown in one turn is

$$
\Lambda=\int_t^{t+T}G(t')\,dt'.
$$

Because $G$ has period $T$, this integral does not depend on the starting time $t$. Define $R$ as the mean of $G$ over a turn. Then the integral equals $RT$, and

$$
\Lambda=\frac{R}{f}.
$$

The height $z(t)$ thus obeys $z(t+T)=z(t)+\Lambda$. Since $G>0$, height increases steadily with time, and each height belongs to one moment of growth. The material at height $z+\Lambda$ was deposited one turn after the material at $z$, with the wafer point in the same position relative to the sources. Hence

$$
x(z+\Lambda)=x(z).
$$

The changing rate stretches some parts of the profile and compresses others, but it does not alter the repeat distance.

**Why the period is not half as long**

So far, $\Lambda$ is a period, but a shorter one has not been excluded. First, $g$ increases with its argument. Differentiating its logarithm gives

$$
\frac{d\ln g}{du}=-\frac1{1-u}+\frac4{1+\rho^2-2u}
=\frac{3-\rho^2-2u}{(1-u)(1+\rho^2-2u)}.
$$

Since $u<\rho<1$, the numerator is larger than $3-\rho^2-2\rho=(3+\rho)(1-\rho)$, which is positive. The factors in the denominator are positive too, because $1-u>1-\rho$ and $1+\rho^2-2u>(1-\rho)^2$. The same holds for $v$.

Next, compare the two arguments using the identity for a difference of cosines:

$$
u-v=2\rho\sin\theta\sin(\Delta/2)\sin\phi.
$$

For $r>0$, everything multiplying $\sin\phi$ is positive. From the expression for $x$,

$$
\frac{x}{1-x}=\frac{x_0}{1-x_0}\,\frac{g(u)}{g(v)},
$$

so $x>x_0$ when $u>v$, and $x<x_0$ when $u<v$. The composition is therefore above $x_0$ during one unbroken half turn and below it during the other. It crosses $x_0$ upwards once per turn, at heights spaced by $\Lambda$. Any period of $x(z)$ must carry upward crossings into upward crossings, so it must be a whole multiple of $\Lambda$. The smallest period is $\Lambda$ itself.

Physically, the two close approaches do opposite things. Near the aluminium source the film becomes richer in aluminium, and near the gallium source it becomes poorer. Together they make one cycle.

Your factor of two does appear in a different quantity. Put the sources opposite each other, $\Delta=180^\circ$, and take $x_0=1/2$. Then $v=-u$, and the total rate is proportional to $g(u)+g(-u)$. This is unchanged when $u$ changes sign, which happens after half a turn. The growth rate then repeats every half turn, while the composition still needs a full one.

**The number**

Ten revolutions per minute are $10\times60=600$ revolutions per hour, and 1 µm/h is 1000 nm/h. Therefore

$$
\Lambda=\frac{1000\ \text{nm/h}}{600\ \text{h}^{-1}}=1.67\ \text{nm}.
$$

Equivalently, one turn takes 6.0 s, during which the film grows at a mean rate of 0.2778 nm/s.

**How strong is the modulation?**

Subtract $x_0$ from $x$ and put everything over the common denominator. The numerator is

$$
x_0g(u)-x_0[x_0g(u)+(1-x_0)g(v)]
=x_0(1-x_0)[g(u)-g(v)],
$$

and so

$$
x-x_0=\frac{x_0(1-x_0)[g(u)-g(v)]}{x_0g(u)+(1-x_0)g(v)}.
$$

For a point close to the axis compared with the source distance, $\rho\ll1$. To first order in $\rho$,

$$
g(u)\approx(1-u)(1+4u)\approx1+3u.
$$

The denominator of $x-x_0$ can be replaced by 1 at this order, because the numerator is already of first order. Inserting $g(u)-g(v)\approx3(u-v)$ gives

$$
x-x_0\approx6\rho\,x_0(1-x_0)\sin\theta\,\sin(\Delta/2)\,\sin\phi.
$$

The amplitude grows in proportion to radius. With the other settings fixed, it is largest at this order for opposite sources. Besides the trivial limits of a pure film ($x_0\to0$ or $1$) and of sources on the rotation axis ($\theta\to0$), it vanishes in two cases:

- On the rotation axis, $\rho=0$: the point does not move relative to the sources. There is no modulation there, and the exercise must refer to a point off the axis.
- For coincident azimuths, $\Delta\to0$: both fluxes rise and fall by the same factor. The rate still oscillates, but the composition does not. This cancellation relies on the sources having equal distance and tilt.

Take round values of a plausible size for a reactor: $x_0=0.30$, $D=200$ mm, $r=20$ mm, $\theta=35^\circ$ and $\Delta=90^\circ$. Then $\rho=0.10$, and the amplitude is

$$
6(0.10)(0.30)(0.70)\sin35^\circ\sin45^\circ=0.0511.
$$

The full flux formula gives an aluminium fraction between 0.2518 and 0.3531, or a half range of 0.0507. The first-order result is within about 1% of that.

The range is not symmetric about 0.30. The denominator that I replaced by 1 explains this. At $\phi=90^\circ$, $u=-v=w$, with $w=\rho\sin\theta\sin(\Delta/2)=0.041$. To first order the denominator is then

$$
1+3[x_0w-(1-x_0)w]=1-3(1-2x_0)w=1-1.2w\approx0.95.
$$

At $\phi=-90^\circ$ it is about 1.05. The upward excursion is therefore enlarged by roughly 5% and the downward one reduced by roughly 5%. The aluminium-rich part is also grown more slowly, since the more abundant gallium is then weak.

The thickness-averaged composition remains 0.30. Over one turn, the aluminium contribution to the thickness is $x_0R_c$ times the mean of $g(u)$, while the total is $R_c$ times the same mean, because $g(u)$ and $g(v)$ differ only by a shift in azimuth. Their ratio is $x_0$.

In this example the local rate swings between 874 and 1134 nm/h. As a numerical test of the period, I integrated this uneven growth over about 40 turns and searched the spectrum of $x(z)$ for its strongest period. The result was 1.6667 nm, in agreement with $R/f$.

**Which growth rate belongs in the formula?**

The relevant rate is the turn-averaged rate at the point where the period is measured. If the rate was calibrated at the wafer centre, there is a small correction. To find it, keep terms of second order in $\rho$. With $y=\rho^2-2u$,

$$
(1+y)^{-2}\approx1-2y+3y^2\approx1-2\rho^2+4u+12u^2.
$$

Multiplying by $1-u$ adds $-u-4u^2$ at this order, so

$$
g(u)\approx1+3u-2\rho^2+8u^2.
$$

Over a turn, $u$ averages to zero and $u^2$ averages to $\tfrac12\rho^2\sin^2\theta$. Both sources have the same average, so the weights $x_0$ and $1-x_0$ add to 1, and

$$
\frac{R}{R_c}\approx1+\rho^2(4\sin^2\theta-2).
$$

For the example this is 0.99316, against 0.99306 from direct averaging. If 1000 nm/h were the rate at the centre, the period at $r=20$ mm would be 1.655 nm instead of 1.667 nm.

In this example the distinction matters more at a larger radius. With the same $D$, $\theta$, $\Delta$ and $x_0$, take $r=60$ mm, 600 nm/h at the centre and 4 rpm. Dividing the centre rate by the frequency gives 2.50 nm, but the spectrum of the calculated film gives 2.33 nm. The local mean rate is the one that counts.

**Does the modulation survive in a real film?**

Three effects left out so far reduce the amplitude. I estimate each for a sinusoidal profile with the period of the example.

*Discrete monolayers.* A GaAs monolayer is roughly $h=0.2825$ nm thick, so one period contains 5.90 monolayers. If each layer is completed before the next begins, it records the average composition over its thickness. Averaging a sinusoid over a length $h$ multiplies its amplitude by

$$
\frac{\sin(\pi h/\Lambda)}{\pi h/\Lambda}=0.953.
$$

Because 5.90 is not a whole number, the list of layer compositions does not repeat after one turn. The layers sample a wave whose period is still $\Lambda$. That period can be read from the layers as long as it spans more than two of them, $\Lambda>2h$, which holds easily here.

*Surface segregation.* During growth, some atoms exchange places with those arriving above and ride upwards. In a simple linear model, a fraction $S$ of the composition excess in the surface layer moves into the next layer, and the fraction $1-S$ stays. If $a_n$ is the excess arriving in layer $n$, the excess left there is

$$
c_n=(1-S)\,(a_n+Sa_{n-1}+S^2a_{n-2}+\cdots).
$$

For a wave $a_n=e^{iqn}$ with $q=2\pi h/\Lambda$, the geometric series gives

$$
c_n=\frac{1-S}{1-Se^{-iq}}\,e^{iqn}.
$$

The factor in front changes the size and phase of the wave, but not its period. Its magnitude is $(1-S)/\sqrt{1+S^2-2S\cos q}$. With $S=0.5$, a rough value chosen for illustration, it is 0.571.

*Interdiffusion.* Buried layers stay hot while the rest of the film grows. If $K$ is the interdiffusion coefficient, then $\partial x/\partial t=K\,\partial^2x/\partial z^2$. For a sinusoid, the second derivative equals $-(2\pi/\Lambda)^2$ times the deviation, so after a time $t$ the amplitude has been multiplied by $\exp(-4\pi^2Kt/\Lambda^2)$. For a rough value $K=10^{-20}$ cm²/s and one hour, $Kt=3.6\times10^{-3}$ nm², and the factor is 0.950. One hour applies to the bottom of a 1 µm film; layers grown later anneal for less time, and the factor averaged over depth is 0.975. This $K$ is an illustrative and rather high value: at growth temperatures near 600 °C, interdiffusion in undoped AlGaAs is expected to be slower and the factor closer to 1.

The product of the three factors is 0.518. The amplitude of the aluminium fraction falls from 0.051 to about 0.026, mostly through segregation. This is an estimate for the assumed $S$ and $K$, and it depends strongly on both. In particular, $K$ rises steeply with temperature, so in a hotter film interdiffusion can remove much more of the modulation than it does here. In these linear models the period remains 1.67 nm.

**Comparison with a real reactor**

A growth rate near 1 µm/h and a rotation speed of order 10 rpm are ordinary for AlGaAs. The geometry above is less universal: real crucibles have a finite opening and need not emit as a cosine or point at the wafer centre. These departures change the amplitude, by an amount that I have not calculated. They do not change $\Lambda=R/f$ as a repeat distance, because that step used only periodic fluxes and a positive growth rate. If some metal re-evaporates from a hot surface, $R$ must be the net rate. A slow drift of the sources changes the period in proportion to the rate: a 1% drop in $R$ at fixed $f$ shortens the period by 1%.

Faster rotation at fixed growth rate shortens the period $\Lambda$ of the arriving composition. Above about 29.5 rpm, $\Lambda$ is shorter than two monolayers, and the layer compositions show instead the longer beat period $1/(1/h-1/\Lambda)$, for example 0.88 nm at 40 rpm, where $R/f=0.42$ nm. With the $S$ and $K$ assumed above, faster rotation also weakens the modulation, up to the speed at which one turn deposits one monolayer. This is not a general rule: the long beat wave diffuses away slowly, and with a $K$ ten times larger the amplitude rises again between roughly 35 and 50 rpm. At 59 rpm, one turn deposits one monolayer. If layers are completed one at a time, each then receives the average composition of a full turn, and the vertical modulation disappears in this model. This happens only at the radius where the local mean rate gives exactly one monolayer per turn. At the speed that cancels it at $r=20$ mm, a point at $r=60$ mm receives 0.94 monolayer per turn and, before segregation and interdiffusion, keeps an amplitude of about 0.009 with a beat period of 4.3 nm. At 10 rpm, a layer receives only about one sixth of a turn, so most of the modulation passes this averaging.

The numerical output below lists the main values used here.

## Computed results

```
Local mean growth rate: 1000 nm/h
Rotation speed: 10 rpm
Turns per hour: 600
Time of one turn: 6.0 s
Mean growth rate per second: 0.2778 nm/s
Period from mean rate / frequency: 1.6667 nm
Period found in spectrum of grown film: 1.6667 nm
Shift of found period on halving mesh: -1.1e-10 nm
Source distance D: 200 mm
Radius of wafer point r: 20 mm
Ratio rho = r/D: 0.10
Source tilt theta: 35 deg
Azimuth between sources delta: 90 deg
Al fraction at centre x0: 0.30
Thickness-averaged Al fraction at r: 0.3000
Lowest Al fraction at r: 0.2518
Highest Al fraction at r: 0.3531
Half range of Al fraction: 0.0507
First-order amplitude of Al fraction: 0.0511
Lowest local growth rate in a turn: 874 nm/h
Highest local growth rate in a turn: 1134 nm/h
Mean rate at r / rate at centre: 0.99306
Same ratio, second-order formula: 0.99316
Period at r if centre rate is 1000 nm/h: 1.6551 nm
Second case (600 nm/h at centre, 4 rpm, r = 60 mm): 2.3294 nm
Second case, wrong value from centre rate: 2.5000 nm
Monolayer thickness (rough input): 0.2825 nm
Monolayers per period: 5.90
Speed for one monolayer per turn: 59.0 rpm
Amplitude factor, monolayer averaging: 0.953
Segregated fraction S (rough input): 0.50
Amplitude factor, segregation: 0.571
Interdiffusion coefficient (rough input): 1e-20 cm2/s
Amplitude factor, interdiffusion in 1 h: 0.950
Product of the three factors: 0.518
Reduced amplitude of Al fraction: 0.026
```
